Three-spin ring exchange and scalar chirality in a flux

Student: Three electrons sit on a triangle, one per site. If they change places cyclically, all three spins are involved. Surely that is a new three-body interaction?

Lecturer: It depends on whether the two senses of rotation enter with equal or opposite weight. Let P12 exchange the spin states of sites 1 and 2, and likewise P23 and P31. Let C shift the spins cyclically:

C |s1 s2 s3⟩ = |s2 s3 s1⟩.

Its inverse C⁻¹ shifts them the other way. Ring exchange with equal weights is K (C + C⁻¹), with K real. For spin 1/2 I claim

C + C⁻¹ = P12 + P23 + P31 − 1. (1)

Student: A cyclic shift moves three spins and an exchange moves two. How can they be related?

Lecturer: Through the antisymmetriser

A = 1 + C + C⁻¹ − P12 − P23 − P31.

It contains all six permutations, with a minus sign for the odd ones. Multiplying it from the right by an exchange Pij reorders the six terms and swaps even with odd, so A Pij = −A. Now take a product state in which every spin is up or down. With three spins and two choices, some pair i, j has equal spins, so Pij leaves the state |s⟩ unchanged. Then

A|s⟩ = A Pij|s⟩ = −A|s⟩,

hence A|s⟩ = 0. The product states form a basis, so A = 0, which is (1).

Student: So you used the number of spin states. Would spin 1 spoil it?

Lecturer: Yes. On |1, 0, −1⟩ the six permutations give six different basis states, and A does not vanish. For spin 1/2, with spins in units of ħ, we also have

Pij = 1/2 + 2 Si·Sj.

The bracket Si·Sj is 1/4 in the triplet and −3/4 in the singlet, giving +1 and −1 as an exchange must. Inserting this in (1),

K (C + C⁻¹) = 2K (S1·S2 + S2·S3 + S3·S1) + K/2.

Equal-weight ring exchange adds 2K to each pair coupling and shifts the energy by a constant.

Student: Then what about unequal weights?

Lecturer: The other Hermitian combination is i(C − C⁻¹). In the product basis,

P23 P12 |s1 s2 s3⟩ = P23 |s2 s1 s3⟩ = |s2 s3 s1⟩,

so C = P23 P12 and C⁻¹ = P12 P23. Therefore, with repeated indices summed,

C − C⁻¹ = [P23, P12]
= 4 [S2·S3, S1·S2]
= 4 S3ᵃ S1ᵇ [S2ᵃ, S2ᵇ]
= 4i εabc S3ᵃ S1ᵇ S2ᶜ
= 4i S3·(S1×S2).

The triple product is cyclic and operators on different sites commute, so

C − C⁻¹ = 4i χ, χ = S1·(S2×S3). (2)

Time reversal flips all three spins and hence the sign of χ, while Si·Sj is unchanged. So χ is not a sum of pair couplings Si·Sj.

Student: That is spin algebra. What decides which combination the electrons produce?

Lecturer: A Hamiltonian does. Take one orbital per site, three electrons, hopping strength t > 0 and on-site repulsion U, with t much smaller than U:

H = V + U Σi ni↑ ni↓,
V = −t [e^{iθ12} E12 + e^{iθ23} E23 + e^{iθ31} E31 + h.c.],
Eij = Σσ c†iσ cjσ.

Thus Eij moves an electron from j to i without changing its spin. There is no spin-orbit coupling. The flux phase is φ = θ12 + θ23 + θ31. Redefining cj by a phase αj changes θij by αj − αi, and these changes cancel in φ.

Student: How do you remove the doubly occupied states?

Lecturer: Let G project on states with one electron per site, and let Q = 1 − G. With three electrons on three sites, each state in Q has one doubly occupied site, one empty site and interaction energy U. One hop from a singly occupied state creates such a pair, so GVG = 0. For an eigenstate ψ of energy E the Schrödinger equation splits into

E Gψ = GVQψ,
(E − U) Qψ = QVGψ + QVQψ.

Solve the second for Qψ and insert it in the first:

E Gψ = GVQ (E − U − QVQ)⁻¹ QVG ψ.

For the low levels E is of order t²/U. Expanding the inverse gives −1/U + QVQ/U², while the term with E contributes at order t⁴/U³. Since GVG = 0, the Q's between factors of V can be dropped, and through third order

Heff = −GV²G/U + GV³G/U². (3)

Student: Second order first, please. Do the phases matter there?

Lecturer: They cancel, because the second hop must undo the first. Write Xiᵃᵇ = c†ia cib, where a and b are spin labels. On a singly occupied site this is |a⟩⟨b|. Moving the operators of site j together,

Eij Eji = Σab c†ia cja c†jb cib
= Σab Xiᵃᵇ (δab − Xjᵇᵃ)
= 1 − Pij,

when acting on singly occupied states. Each bond occurs in two orders, so

−GV²G/U = −(2t²/U) Σ(1 − Pij) = J Σ(Si·Sj − 1/4), J = 4t²/U,

with the sum over the three pairs.

Student: Now third order. An electron can go round the triangle even at zero flux. I expect a term in t³ that renormalises J.

Lecturer: Let us count every process. At the end each site must again hold one electron, so it has been entered as often as it has been left. If two of the hops were a hop and its reverse, the third would be unbalanced. So the three hops form a directed loop: E12, E23, E31 in any order, or their reverses. Start with one order, again on singly occupied states:

E12 E23 E31 = Σabd c†1a c2a c†2b c3b c†3d c1d
= Σabd X1ᵃᵈ (δab − X2ᵇᵃ)(δbd − X3ᵈᵇ)
= 1 − P12 − P31 + C.

The last term, Σ X1ᵃᵈ X2ᵇᵃ X3ᵈᵇ, takes |d a b⟩ to |a b d⟩, which is C.

Student: And the opposite order of the last two hops? Is that the same with a sign?

Lecturer: No, and the difference matters. The commutator is [E23, E31] = E21, so

E12 E31 E23 = E12 E23 E31 − E12 E21
= (1 − P12 − P31 + C) − (1 − P12)
= −P31 + C.

Relabelling 1→2→3→1 leaves C unchanged and gives the other four orders. Adding them, with Σ = P12 + P23 + P31:

three orders of the first kind: 3 − 2Σ + 3C
three orders of the second kind: −Σ + 3C
all six: 3 − 3Σ + 6C.

Equation (1) says Σ = 1 + C + C⁻¹. The sum of the six orders is therefore

3 (C − C⁻¹). (4)

Student: So the equal-weight part has cancelled before any flux was chosen?

Lecturer: Yes, within this one direction of the loop. The reversed loop is the Hermitian conjugate: it gives −3(C − C⁻¹) with phase e^{−iφ}. Together,

GV³G = (−t)³ (e^{iφ} − e^{−iφ}) 3(C − C⁻¹)
= −6i t³ sin φ (C − C⁻¹).

With (2) this equals 24 t³ sin φ χ, since −6i × 4i = 24. Equation (3) then becomes

Heff = J Σ(Si·Sj − 1/4) + Jχ S1·(S2×S3),
J = 4t²/U, Jχ = (24 t³/U²) sin φ. (5)

For real hopping φ is 0 or π, depending on the sign of the product of the three amplitudes. Both give sin φ = 0, so there is no t³ term, not even a correction to J.

Student: You have been free with signs. Which way does a real magnetic field point?

Lecturer: Number the sites counterclockwise as seen from above, and count the field B as positive when it points up. An electron has charge −e, so the hop from j to i has θij = −(e/ħ)∫A·dl, taken from j to i, where A is now the vector potential. The product E12 E23 E31 follows the path 1→3→2→1, which is clockwise. The two minus signs combine to

φ = eΦ/ħ = 2πΦ/(h/e), Φ = B × area.

Reversing the field reverses Jχ.

Student: What does this do to the levels? Three spins have eight states.

Lecturer: Take total Sz = +1/2. The three basis states have the down spin on site 1, 2 or 3, and C permutes them cyclically. Its eigenvalues are 1, e^{2πi/3} and e^{−2πi/3}. The symmetric state, with C = 1, belongs to total spin S = 3/2; the other two have S = 1/2. From (2), χ = (C − C⁻¹)/(4i), hence

S = 3/2: χ = 0
S = 1/2: χ = +√3/4 or −√3/4.

For S = 1/2 we have Σ = 1 + 2 cos(2π/3) = 0, so the three products Si·Sj add up to −3/4. For S = 3/2 they add up to +3/4. Inserted in (5),

E(S = 3/2) = 0
E(S = 1/2) = −3J/2 ± (√3/4) Jχ.

The two states of opposite chirality are split by

Δ = (√3/2)|Jχ| = 12√3 t³ |sin φ|/U². (6)

Student: A magnetic field also acts on the spins directly. Doesn't the Zeeman energy hide Δ?

Lecturer: A uniform Zeeman term is proportional to total Sz and commutes with Heff. It shifts both chirality states of the same Sz by the same amount. Equation (6) is their separation at fixed Sz.

Student: Then give me numbers for a triangular triple GaAs quantum dot in a perpendicular field.

Lecturer: Use a model of such a device. Assume an equilateral triangle with centre spacing d = 100 nm, hopping t = 0.1 meV and repulsion U = 2 meV. Let t and U be the values at the applied field, B = 0.2 T. Bulk GaAs constants do not appear separately in (5); the parameters t, U and d specify the model.

The area is √3 d²/4 = 4330 nm², so φ = 1.32 rad and sin φ = 0.968. Then

J = 20.0 µeV
Jχ = 5.81 µeV
Δ = 5.03 µeV.

The field points up and Jχ is positive, so the state with χ = −√3/4 is the lower one.

Student: Here t/U is 0.0500. Why should I trust an expansion that stops at third order?

Lecturer: Diagonalise the original H and compare. For Sz = +1/2 there are nine states

|j; i⟩ = c†i↓ cj↑ |↑↑↑⟩,

with the down electron at i and the up electron missing from j. Write hki = −t e^{iθki} for the hopping amplitude from i to k. The down electron moves from i to k with amplitude hki. The missing electron moves from j to k with amplitude −hjk, the sign coming from the commutator of the hopping term with cj↑. The interaction energy is 0 for i = j and U otherwise. We may choose all three phases θ12, θ23, θ31 equal to φ/3.

The two lowest eigenvalues of this nine-by-nine matrix differ by 4.85 µeV. Formula (6) gives 5.03 µeV, which is larger by less than 5 percent for these parameters.

Student: So the flux does not switch on ring exchange as such. It stops the two directions of the loop from cancelling.

Lecturer: That is what (4) shows. Each direction contributes the antisymmetric combination C − C⁻¹, with opposite signs. At φ = 0 or π the two contributions cancel; at other flux phases their difference leaves the scalar chirality, with the coefficient 24 t³ sin φ/U².